# Notes: what moves the polaron absorption at $\alpha=1$?

**Question.** A model polar-oxide channel has Fröhlich coupling $\alpha=1$ and is probed at twice its longitudinal optical (LO) phonon frequency. How does the absorptive conductivity respond, in sign and size, if I change one thing at a time:

- A: halve the coupling;
- B: lower the probe frequency towards the one-phonon threshold;
- C: raise the band mass;
- D: carry the probe frequency across the second threshold?

I want each answer first from reasoning, then from the Devreese–De Sitter–Goovaerts spectrum, with the one-phonon formula beside it.

## Premises and conventions

The band is parabolic and isotropic with mass $m$, the LO phonon has a single frequency $\omega_0$, the temperature is zero, the polarons are independent and the field is weak. I measure energy in $\hbar\omega_0$ and time in $1/\omega_0$. Fields vary as $e^{-i\Omega t}$, with $\Omega>0$ in units of $\omega_0$. The conductivity unit is $\sigma_0=n_e e^2/(m\omega_0)$, where $n_e$ is the carrier density.

For the model I assume $\hbar\omega_0=$ 50 meV, $m=$ 0.4 electron masses and $n_e=$ 10¹⁸ cm⁻³. These give $\sigma_0=$ 9.27 S/cm. The base probe, $\Omega=2$, is a photon energy of 100 meV.

The response is

$$\frac{\sigma}{\sigma_0}=\frac{i\Omega}{\Omega^2-\mathrm{Re}\,\chi+i\,\mathrm{Im}\,\chi},$$

so its real part is

$$S(\Omega)=\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac{\Omega\,\mathrm{Im}\,\chi}{(\Omega^2-\mathrm{Re}\,\chi)^2+(\mathrm{Im}\,\chi)^2}.$$

## The dissipative part

Feynman's quadratic trial model has two frequencies $v>w$. Its force correlation in imaginary time $\tau$ fixes $\mathrm{Im}\,\chi$ through

$$\int_1^\infty \mathrm{Im}\,\chi(x)\,e^{-x\tau}dx=\frac{\sqrt\pi\,\alpha}{3}\,e^{-\tau}D(\tau)^{-3/2},$$

$$D=\frac{w^2}{v^2}\left[\tau+R(1-e^{-v\tau})\right],\qquad R=\frac{v^2-w^2}{w^2v}.$$

I expand $D^{-3/2}$ in powers of $Re^{-v\tau}/(\tau+R)$ and invert term by term. The factor $\Gamma(n+3/2)/(\tau+R)^{n+3/2}$ is the Laplace transform of $y^{n+1/2}e^{-Ry}$. Hence

$$\mathrm{Im}\,\chi=\frac{2\alpha}{3}\left(\frac vw\right)^3\sum_{n\ge0}\frac{R^n}{n!}\,y_n^{n+1/2}e^{-Ry_n},\qquad y_n=\Omega-1-nv>0.$$

A term with $y_n\le0$ is absent, so the thresholds are at $1+nv$.

## The trial frequencies

I fix $v$ and $w$ by minimising Feynman's energy

$$E=\frac{3(v-w)^2}{4v}-\frac{\alpha v}{\sqrt\pi}\int_0^\infty\frac{e^{-\tau}\,d\tau}{\sqrt{w^2\tau+(v^2-w^2)(1-e^{-v\tau})/v}}$$

through order $\alpha^2$. With $v=w(1+\epsilon)$ and $\epsilon$ of order $\alpha$,

$$E=-\alpha+\tfrac{3w}{4}\epsilon^2-\alpha\epsilon(1-P),\qquad P=\frac2w\left(\sqrt{1+w}-1\right).$$

The minimum over $\epsilon$ is at $\epsilon=2\alpha(1-P)/(3w)$, where $E=-\alpha-\alpha^2(1-P)^2/(3w)$. Setting $r=\sqrt{1+w}$ turns $(1-P)^2/w$ into $(r-1)/(r+1)^3$, which is largest at $r=2$. So

$$w=3,\qquad v=3+\frac{2\alpha}{9}.$$

I adopt this pair as the model's parameters at every $\alpha$ below. At $\alpha=1$ it gives $v=$ 3.22 and $R=$ 0.0477.

## The reactive part

The combination $\mathrm{Re}\,\chi-i\,\mathrm{Im}\,\chi$ is analytic in the upper half-plane and vanishes at $\Omega=0$. The Kramers–Kronig relation, subtracted at zero frequency, reads

$$\mathrm{Re}\,\chi(\Omega)=-\frac{2\Omega^2}{\pi}\,\mathcal P\!\int_1^\infty\frac{\mathrm{Im}\,\chi(x)}{x(x^2-\Omega^2)}\,dx.$$

Let $g(x)=\mathrm{Im}\,\chi(x)/x$. Mapping the part above $\Omega$ onto the part below it, by $x\to\Omega^2/x$, removes the principal value:

$$\mathrm{Re}\,\chi(\Omega)=-\frac{2\Omega}{\pi}\int_0^1\frac{g(\Omega/s)-g(\Omega s)}{1-s^2}\,ds.$$

I evaluate this with the terms $n=0$ to 12.

At first order in $\alpha$ I may set $v=w$ and $R=0$, which leaves $\mathrm{Im}\,\chi=(2\alpha/3)\sqrt{\Omega-1}$. To integrate it I split

$$\frac{1}{x(x^2-\Omega^2)}=\frac{1}{2\Omega^2}\left[\frac1{x-\Omega}-\frac1x+\frac1{x+\Omega}-\frac1x\right].$$

With weight $\sqrt{x-1}$ and $\Omega>1$, the first pair integrates to $\pi$ and the second to $\pi(1-\sqrt{1+\Omega})$. Therefore

$$\mathrm{Re}\,\chi=\frac{2\alpha}{3}\left(\sqrt{1+\Omega}-2\right)\qquad(\Omega>1,\ \text{first order}).$$

This is negative below $\Omega=3$, where it adds to $\Omega^2$ in the denominator and suppresses absorption.

## A response coefficient to reason with

Keeping the leading order in $\alpha$ of the whole spectrum gives the one-phonon formula

$$S_1=\frac{2\alpha}{3}\,\frac{\sqrt{\Omega-1}}{\Omega^3}.$$

For the next order I take $1<\Omega<4$, where the term $n=0$ alone contributes to $\mathrm{Im}\,\chi$. Three factors change:

- $(v/w)^3$ contributes $+2\alpha/9$;
- $R=4\alpha/81$ to first order, so $e^{-R(\Omega-1)}$ contributes $-4\alpha(\Omega-1)/81$;
- the denominator contributes $+2\,\mathrm{Re}\,\chi/\Omega^2$, while $(\mathrm{Im}\,\chi)^2$ enters one order later.

Together,

$$\frac{S}{S_1}=1+\alpha c(\Omega)+O(\alpha^2),\qquad c=\frac29-\frac{4(\Omega-1)}{81}+\frac{4(\sqrt{1+\Omega}-2)}{3\Omega^2}.$$

At the base frequency $c=$ 0.0835, which is positive. At $\Omega=$ 1.2 it is −0.266, which is negative, and it passes through zero at $\Omega=$ 1.63. Trial-model enhancement wins on the high side of that zero, and the reactive suppression wins on the low side.

I now use $1+\alpha c$ as an estimate at the finite couplings of the question.

## Predictions before the full calculation

**A. Coupling halved, $\Omega=2$.** The one-phonon formula says the absorption halves. Since $c>0$, the enhancement above that formula shrinks too, so I expect a fall by slightly more than half. The estimated factor is

$$\frac12\,\frac{1+c/2}{1+c},$$

which equals 0.481.

**B. Frequency lowered from 2 to 1.2, $\alpha=1$.** The factor $\Omega^{-3}$ beats the shrinking square root, and the one-phonon formula rises by a factor 2.07. But $c$ changes sign on the way. I expect a rise, and a weaker one: multiplying by $(1+c)$ at the new frequency and dividing by $(1+c)$ at the old one gives 1.40.

**C. Band mass multiplied by 1.21.** I keep the dielectric constants, $\omega_0$, $n_e$ and $\Omega=2$ fixed. From

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega_0}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),$$

with $\varepsilon_\infty$ and $\varepsilon_s$ the high-frequency and static relative permittivities, the coupling grows as $\sqrt m$, here to 1.10. It is tempting to predict more absorption. However, $\sigma_0$ falls as $1/m$, so the one-phonon conductivity varies as $m^{-1/2}$. I expect a decrease. With the correction $1+\alpha c$ before and after, the estimated factor is 0.916.

**D. Frequency raised from $1+v$ to $2+v$, $\alpha=1$.** A second channel opens at the lower end of this step. Relative to the term $n=0$, its strength is

$$\delta=\frac{R\,y_1^{3/2}e^{Rv}}{\sqrt{y_1+v}}.$$

It starts with zero value and zero slope, so I expect neither a jump nor a kink in $\mathrm{Im}\,\chi$. At the end of the step, $y_1=1$ and $\delta=$ 0.0271. Against this small gain stands the factor $\Omega^{-3}$. If I replace the denominator of $S$ by $\Omega^4$, the estimated factor is

$$\left(\frac{1+v}{2+v}\right)^3\sqrt{\frac{1+v}{v}}\;e^{-R}(1+\delta),$$

or 0.592. The absorption should fall although a channel has opened.

## Full calculation

Now I insert both parts of $\chi$ into $S$.

| Case | $\alpha$ | $\Omega$ | $\mathrm{Re}\,\chi$ | $\mathrm{Im}\,\chi$ | $S$ | $S/S_1$ |
|---|---|---|---|---|---|---|
| Base | 1 | 2 | −0.160 | 0.788 | 0.0879 | 1.05 |
| A | 1/2 | 2 | −0.0850 | 0.363 | 0.0431 | 1.04 |
| B | 1 | 1.2 | −0.400 | 0.366 | 0.125 | 0.723 |
| C | 1.10 | 2 | −0.173 | 0.880 | 0.0968 | 1.06 |
| D, start | 1 | 4.22 | 0.323 | 1.27 | 0.0174 | 1.10 |
| D, end | 1 | 5.22 | 0.458 | 1.43 | 0.0103 | 1.07 |

A resonance requires $\Omega^2=\mathrm{Re}\,\chi$. In every row $\mathrm{Re}\,\chi<\Omega^2$, so none of these points sits on one.

The conductivity factors, new over old, are:

| Change | Estimate | Full spectrum | One-phonon formula |
|---|---|---|---|
| A | 0.481 | 0.491 | 1/2 |
| B | 1.40 | 1.42 | 2.07 |
| C | 0.916 | 0.910 | 0.909 |
| D | 0.592 | 0.592 | 0.605 |

For C, the factor includes the change of $\sigma_0$. In conductivity units, the real part goes from 0.815 to 0.742 S/cm. The entry $S$ rises in the first table, but its unit has shrunk by more.

## What I conclude

All four signs come out as predicted, and each estimate lies within 5 percent of the full spectrum.

At $\alpha=1$ and $\Omega=2$ the full spectrum lies above the one-phonon formula. At $\Omega=$ 1.2 it lies below. The agreement at the base point is partly a cancellation: the factor $(v/w)^3$ raises the absorption, while $e^{-R(\Omega-1)}$ and the denominator lower it. Lowering the frequency disturbs that balance, so B shows a larger departure from the one-phonon factor than A does.

The mass change carries the other lesson. More coupling at fixed mass means more absorption here, as A read backwards shows. More coupling obtained through a heavier band means less.